**Guard ring on a photodiode: film leakage diverted, bulk generation kept**

With a closed guard ring G in good contact with the surface film and at the potential of the anode A, the metered current is the anode's bulk generation current J_A, while the film current g_GK·V from the cathode K enters the guard. Here V is the bias, and g_AG and g_GK are the film conductances between the named terminals. The program solves the surface film on a polar grid and asserts the conductance formulas, the absence of a direct film path to the anode for a closed ring, and its return for a slotted one. It also asserts the readings for a joined meter, a floating guard and an imperfectly held guard. A cylindrical Poisson solution with hole drift tests that the anode collects out to about mid-gap, and that a guard 5 V too high enlarges this volume. For the silicon example the output gives 158.6 pA guarded, 1151 pA with guard and anode on one meter, and 1059 pA with the guard floating and linked to the anode by the film alone. The last two values leave out bulk generation beyond the ring's outer radius and interface generation, which would raise them. Interface generation in the anode's half of the gap, estimated at 12.7 pA for a depleted interface, is not removed by the guard.

## Numerical verification

```python
"""Guard ring on a photodiode: result under test.

Terminals: A anode (metered), G guard ring, K cathode and chip edge at bias V.
An ohmic surface film joins K-G and G-A. Bulk generation drives J_A from K to A
and J_G from K to G. With G at the potential of A, the anode current is J_A,
independent of the film; the film current V*g_GK enters the guard.
Imperfect hold: I_m = (J_A + g_AG*delta)/(1 + r_m*g_AG), with guard offset delta
and meter resistance r_m. Lengths are in um, potentials in V, currents in A
(printed in pA), film resistance per square in ohm.
The film and the depleted silicon are solved on grids, apart from the formulas.
"""
import numpy as np
from scipy import constants as sc
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

# Rough typical inputs for a silicon pin photodiode
r_anode, r_guard_in, r_guard_out, r_edge = 1000.0, 1050.0, 1550.0, 2500.0
thickness, bias, temperature = 300.0, 60.0, 300.0
film_square = 1e12
n_i, donors = 1e10, 5e11             # cm^-3
tau_n = tau_p = 5e-3                # s
surface_speed = 10.0                # cm/s, equal for electrons and holes
eps_r, gap_eV, breakdown = 11.7, 1.12, 0.3   # last one in MV/cm
offset, meter_ohm = 1e-3, 1e6
slot_cells, n_theta = 10, 120
PER_CM3 = 1e-12                     # cm^-3 to um^-3
pA = 1e12


def laplacian(links, size):
    """Conductance matrix from a list of (node, node, conductance)."""
    p, q, c = (np.array(x) for x in zip(*links))
    p, q = p.astype(int), q.astype(int)
    rows = np.concatenate([p, q, p, q])
    cols = np.concatenate([p, q, q, p])
    vals = np.concatenate([c, c, -c, -c])
    return coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()


def film_network(slot):
    """Film on a polar grid, with 'slot' angular cells of the ring missing."""
    edges = np.concatenate([np.linspace(r_anode, r_guard_in, 6)[:-1],
                            np.linspace(r_guard_in, r_guard_out, 21)[:-1],
                            np.linspace(r_guard_out, r_edge, 39)])
    dr, centre = np.diff(edges), 0.5 * (edges[1:] + edges[:-1])
    nr, dth = len(dr), 2 * np.pi / n_theta
    in_ring = (centre > r_guard_in) & (centre < r_guard_out)
    metal = in_ring[:, None] & (np.arange(n_theta) >= slot)[None, :]
    node = np.full((nr, n_theta), 1)
    node[~metal] = 3 + np.arange(np.count_nonzero(~metal))
    links = []
    for j in range(n_theta):
        links.append((0, node[0, j], edges[0] * dth / (dr[0] / 2)))
        links.append((2, node[-1, j], edges[-1] * dth / (dr[-1] / 2)))
        k = (j + 1) % n_theta
        for i in range(nr):
            if i + 1 < nr and node[i, j] != node[i + 1, j]:
                length = (0 if metal[i, j] else dr[i] / 2) \
                    + (0 if metal[i + 1, j] else dr[i + 1] / 2)
                links.append((node[i, j], node[i + 1, j],
                              edges[i + 1] * dth / length))
            if node[i, j] != node[i, k]:
                halves = 2 - int(metal[i, j]) - int(metal[i, k])
                links.append((node[i, j], node[i, k],
                              dr[i] / (centre[i] * dth * halves / 2)))
    return laplacian(links, 3 + np.count_nonzero(~metal))


A, G, K = 0, 1, 2


def solve(matrix, fixed, injected=None):
    """Node potentials for fixed terminals and injected node currents."""
    size = matrix.shape[0]
    phi, source = np.zeros(size), np.zeros(size)
    for n, v in fixed.items():
        phi[n] = v
    for n, current in (injected or {}).items():
        source[n] = current
    free = np.setdiff1d(np.arange(size), list(fixed))
    rhs = (source - matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return phi


def terminal_conductances(matrix):
    to_g = matrix @ solve(matrix, {A: 0, G: 1, K: 0})
    to_k = matrix @ solve(matrix, {A: 0, G: 0, K: 1})
    return -to_g[A], -to_k[G], -to_k[A]


def depleted_silicon(v_guard, h=10.0):
    """Poisson solution, then holes carried down the potential.
    Returns anode-collected volume, central and largest anode field, top phi."""
    nr, nz = int(round(r_guard_out / h)), int(round(thickness / h))
    index = np.arange(nr * nz).reshape(nr, nz)
    face = np.arange(nr + 1) * h
    area = np.pi * (face[1:]**2 - face[:-1]**2)
    volume = np.repeat(area * h, nz)
    links = []
    for i in range(nr):
        for k in range(nz):
            if i + 1 < nr:
                links.append((index[i, k], index[i + 1, k],
                              2 * np.pi * face[i + 1]))
            if k + 1 < nz:
                links.append((index[i, k], index[i, k + 1], area[i] / h))
    mid = face[:-1] + h / 2
    is_anode, is_guard = mid < r_anode, mid > r_guard_in
    contact = np.where(is_anode | is_guard, 2 * area / h, 0.0)
    v_top = np.where(is_guard, v_guard, 0.0)
    ground, rhs = np.zeros(nr * nz), volume * charge_curvature
    ground[index[:, 0]] += contact
    rhs[index[:, 0]] += contact * v_top
    ground[index[:, -1]] += 2 * area / h
    rhs[index[:, -1]] += 2 * area / h * bias
    phi = spsolve((laplacian(links, nr * nz) + diags(ground)).tocsc(), rhs)
    # Probability that a hole born in a cell ends on the anode
    p, q, c = (np.array(x) for x in zip(*links))
    p, q = p.astype(int), q.astype(int)
    drop = c * (phi[p] - phi[q])
    start, end = np.where(drop > 0, p, q), np.where(drop > 0, q, p)
    flow = coo_matrix((np.abs(drop), (start, end)),
                      shape=(nr * nz, nr * nz)).tocsr()
    out = np.asarray(flow.sum(axis=1)).ravel()
    to_top = contact * np.maximum(phi[index[:, 0]] - v_top, 0)
    out[index[:, 0]] += to_top
    out[index[:, -1]] += 2 * area / h * np.maximum(phi[index[:, -1]] - bias, 0)
    gain = np.zeros(nr * nz)
    gain[index[:, 0]] = np.where(is_anode, to_top, 0)
    chance = spsolve((diags(out) - flow).tocsc(), gain)
    field = phi[index[:, 0]][is_anode] / (h / 2)
    return volume @ chance, field[0], field.max(), phi.max()


# Formulas for the film and for bulk generation
g_AG = 2 * np.pi / (film_square * np.log(r_guard_in / r_anode))
g_GK = 2 * np.pi / (film_square * np.log(r_edge / r_guard_out))
r_mid = 0.5 * (r_anode + r_guard_in)
tau_g = tau_n + tau_p
rate = n_i * PER_CM3 / tau_g
J_A = sc.e * rate * np.pi * r_mid**2 * thickness
J_G = sc.e * rate * np.pi * (r_guard_out**2 - r_mid**2) * thickness
film_current = g_GK * bias
shared = J_A + J_G + film_current
v_float = (film_current + J_G) / (g_AG + g_GK)
floating = J_A + g_AG * v_float


def metered(delta, r_m):
    return (J_A + g_AG * delta) / (1 + r_m * g_AG)


# Depletion voltage from the atomic-unit formula; the grid uses SI constants
bohr = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
v_depletion = (2 * np.pi * donors * 1e6 * bohr**3
               * (thickness * 1e-6 / bohr)**2 / eps_r * hartree)
charge_curvature = sc.e * donors * PER_CM3 / (sc.epsilon_0 * 1e-6 * eps_r)
assert bias > v_depletion

# Film: terminal conductances of closed and slotted rings
closed = film_network(0) / film_square
slotted = film_network(slot_cells) / film_square
num_AG, num_GK, num_AK = terminal_conductances(closed)
slot_AK = terminal_conductances(slotted)[2]
assert abs(num_AG / g_AG - 1) < 2e-3      # grid error of the polar mesh
assert abs(num_GK / g_GK - 1) < 2e-3
assert abs(num_AK) < 1e-10 * g_GK
assert slot_AK > 1e-6 * g_GK

# Guarded and shared readings, also with a film 100 times more conductive
for factor in (1, 100):
    film = closed * factor
    drawn = -(film @ solve(film, {A: 0, G: 0, K: bias}))
    assert abs(drawn[A]) < 1e-8 * J_A
    total = drawn[A] + drawn[G] + J_A + J_G
    expected = J_A + J_G + factor * film_current
    assert abs(total / expected - 1) < 2e-3

# Floating guard
phi_float = solve(closed, {A: 0, K: bias}, {G: J_G})
grid_floating = J_A - (closed @ phi_float)[A]
assert abs(phi_float[G] / v_float - 1) < 4e-3
assert abs(grid_floating / floating - 1) < 4e-3
assert J_A < floating < shared

# Imperfect meter, tested where both errors are large
test_ohm, test_offset = 1e10, 0.5
load = np.zeros(closed.shape[0])
load[A] = 1 / test_ohm
phi_meter = solve((closed + diags(load)).tocsr(),
                  {G: test_offset, K: bias}, {A: J_A})
assert abs(phi_meter[A] / test_ohm / metered(test_offset, test_ohm) - 1) < 4e-3

# Bulk collection by the anode
vol_equal, field_centre, field_edge, phi_top = depleted_silicon(0.0)
wrong_guard = 5.0
vol_wrong = depleted_silicon(wrong_guard)[0]
r_equal = np.sqrt(vol_equal / (np.pi * thickness))
r_wrong = np.sqrt(vol_wrong / (np.pi * thickness))
field_formula = (bias + v_depletion) / thickness
assert phi_top < bias
assert abs(r_equal - r_mid) < 5.0         # half a grid cell
assert r_wrong > r_equal + 2.0
assert abs(field_centre / field_formula - 1) < 0.01


# Trap-assisted generation in the depleted limit, bulk and interface
def trap_generation(n, p, time_n, time_p):
    return (n_i**2 - n * p) / (time_p * (n + n_i) + time_n * (p + n_i))


few = 1e-5 * n_i
assert abs(trap_generation(few, few, tau_n, tau_p) / (n_i / tau_g) - 1) < 1e-4
interface_rate = n_i * surface_speed / 2
assert abs(trap_generation(few, few, 1 / surface_speed, 1 / surface_speed)
           / interface_rate - 1) < 1e-4

# Effects outside the ideal model
gap_area_cm2 = np.pi * (r_mid**2 - r_anode**2) * 1e-8
interface_current = sc.e * interface_rate * gap_area_cm2
k_eV = sc.k / sc.e
hot = temperature + 10
warming = (hot / temperature)**1.5 * np.exp(
    gap_eV / (2 * k_eV) * (1 / temperature - 1 / hot))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Anode radius", r_anode, "um")
show("Guard inner radius", r_guard_in, "um")
show("Guard outer radius", r_guard_out, "um")
show("Chip edge radius", r_edge, "um")
show("Silicon thickness", thickness, "um")
show("Bias", bias, "V")
show("Temperature", temperature, "K")
show("Film resistance per square", film_square / 1e9, "Gohm")
show("Intrinsic density", n_i, "cm^-3")
show("Donor density", donors, "cm^-3")
show("Generation lifetime", tau_g * 1e3, "ms")
show("Relative permittivity", eps_r, "")
show("Depletion voltage", v_depletion, "V")
show("Film resistance anode-guard", 1e-9 / g_AG, "Gohm")
show("Film resistance guard-cathode", 1e-9 / g_GK, "Gohm")
show("Grid film resistance anode-guard", 1e-9 / num_AG, "Gohm")
show("Grid film resistance guard-cathode", 1e-9 / num_GK, "Gohm")
show("Mid-gap radius", r_mid, "um")
show("Grid collection radius, equal potentials", r_equal, "um", 5)
show("Wrong guard potential tried", wrong_guard, "V")
show("Grid collection radius, wrong potential", r_wrong, "um", 5)
show("Anode bulk current = guarded reading", J_A * pA, "pA")
show("Guarded reading as a rate", J_A / sc.e, "electrons/s")
show("Equivalent bulk resistance V/J_A", bias / J_A / 1e9, "Gohm")
show("Guard bulk current within outer radius", J_G * pA, "pA")
show("Film current into guard", film_current * pA, "pA")
show("Sum of these guard currents", (J_G + film_current) * pA, "pA")
show("Reading with guard and anode on one meter", shared * pA, "pA")
show("Floating guard potential, film only", v_float, "V")
show("Reading with floating guard, film only", floating * pA, "pA")
show("Guard offset", offset * 1e3, "mV")
show("Current error from offset", g_AG * offset * pA, "pA", 3)
show("Meter resistance", meter_ohm / 1e6, "Mohm")
show("Current error from meter resistance",
     (metered(0, meter_ohm) - J_A) * pA, "pA", 3)
show("Reading with both errors", metered(offset, meter_ohm) * pA, "pA")
show("Slot angle", 360 * slot_cells / n_theta, "degrees")
show("Coarse-grid film leakage through slot", slot_AK * bias * pA, "pA", 3)
show("Interface recombination speed", surface_speed, "cm/s")
show("Gap interface current to anode", interface_current * pA, "pA", 3)
show("Interface share of bulk reading", 100 * interface_current / J_A, "%", 3)
show("Band gap", gap_eV, "eV")
show("Bulk current factor for 10 K warming, fixed gap", warming, "", 3)
show("Field at anode centre", field_formula * 0.01, "MV/cm", 3)
show("Grid-averaged field at anode edge", field_edge * 0.01, "MV/cm", 3)
show("Rough breakdown field", breakdown, "MV/cm", 2)
show("Tunnelling distance at edge field", gap_eV / field_edge, "um", 3)
assert field_edge * 0.01 < breakdown
print("OK")
```

It prints:

```
Anode radius: 1000 um
Guard inner radius: 1050 um
Guard outer radius: 1550 um
Chip edge radius: 2500 um
Silicon thickness: 300 um
Bias: 60 V
Temperature: 300 K
Film resistance per square: 1000 Gohm
Intrinsic density: 1e+10 cm^-3
Donor density: 5e+11 cm^-3
Generation lifetime: 10 ms
Relative permittivity: 11.7
Depletion voltage: 34.8 V
Film resistance anode-guard: 7.765 Gohm
Film resistance guard-cathode: 76.08 Gohm
Grid film resistance anode-guard: 7.765 Gohm
Grid film resistance guard-cathode: 76.08 Gohm
Mid-gap radius: 1025 um
Grid collection radius, equal potentials: 1024.5 um
Wrong guard potential tried: 5 V
Grid collection radius, wrong potential: 1037.1 um
Anode bulk current = guarded reading: 158.6 pA
Guarded reading as a rate: 9.902e+08 electrons/s
Equivalent bulk resistance V/J_A: 378.2 Gohm
Guard bulk current within outer radius: 204.1 pA
Film current into guard: 788.6 pA
Sum of these guard currents: 992.8 pA
Reading with guard and anode on one meter: 1151 pA
Floating guard potential, film only: 6.995 V
Reading with floating guard, film only: 1059 pA
Guard offset: 1 mV
Current error from offset: 0.129 pA
Meter resistance: 1 Mohm
Current error from meter resistance: -0.0204 pA
Reading with both errors: 158.8 pA
Slot angle: 30 degrees
Coarse-grid film leakage through slot: 4.5 pA
Interface recombination speed: 10 cm/s
Gap interface current to anode: 12.7 pA
Interface share of bulk reading: 8.03 %
Band gap: 1.12 eV
Bulk current factor for 10 K warming, fixed gap: 2.11
Field at anode centre: 0.00316 MV/cm
Grid-averaged field at anode edge: 0.0065 MV/cm
Rough breakdown field: 0.3 MV/cm
Tunnelling distance at edge field: 1.72 um
OK
```
